QUESTION

I am working on a Ni/n-GaN Schottky contact with a donor density of 10¹⁸ cm⁻³, and I want the probability that an electron of energy E tunnels through the depletion barrier. The formula I was given is

T(E) = exp{ −(Eb/E00) [ √(1−a) − a ln( (1+√(1−a))/√a ) ] },  a = E/Eb,

with E00 = (qħ/2) √(N/(ε m*)). Where does it come from, and what does E00 mean? I would like to see it derived in two independent ways, so that I can tell which parts depend on the WKB integral.

ANSWER

Conventions

q > 0 is the elementary charge, ε = ε_r ε₀ the static permittivity, m* = m_r m_e the electron mass for motion normal to the contact, and N the density of ionised donors. The metal fills x < 0 and the semiconductor x > 0. Energies are measured from the conduction-band edge in the neutral bulk. Eb is the band bending, that is, the height of the band edge at x = 0 above the bulk edge. It is not the barrier height measured from the Fermi level. E is the energy of the normal motion, with 0 < E < Eb. I abbreviate

λ = Eb/E00,  r = √(1−a),  g(a) = r − a ln((1+r)/√a),

so the claim is T = exp(−λ g(a)).

The barrier

Let the donors be uniform and fully ionised, with no mobile electrons in 0 < x < W and a neutral bulk beyond W. Poisson's equation for the electron's potential energy V is then V″ = q²N/ε. At the edge of the neutral bulk V(W) = V′(W) = 0, so

V(x) = q²N (W−x)²/(2ε) = Eb (1−x/W)²,  W = √(2εEb/(q²N)).

Both routes start from this half-parabola.

ROUTE 1: the WKB integral

Inside the barrier the Schrödinger equation reads ψ″ = κ²ψ, with κ(x) = √(2m*(V−E))/ħ. Put ψ = exp(σ). Then

σ′² + σ″ = κ².

If σ″ is small compared with κ², the solution that decays towards the metal has σ′ = κ. An electron from the bulk meets the barrier at the turning point x_t = W(1−√a), where V = E, and leaves it at x = 0. The WKB transmission, with its prefactor set to one by convention, is the ratio of |ψ|² at these two points:

T = exp(−2 ∫₀^{x_t} κ dx).

Substitute u = 1 − x/W, so that V = Eb u² and dx = −W du:

2 ∫₀^{x_t} κ dx = (2W√(2m*Eb)/ħ) ∫_{√a}^{1} √(u²−a) du.

An antiderivative of √(u²−a) is ½[u√(u²−a) − a ln(u+√(u²−a))]. At u = 1 it equals ½[r − a ln(1+r)], and at u = √a it equals −½ a ln√a. The difference is

∫_{√a}^{1} √(u²−a) du = ½[r − a ln((1+r)/√a)] = ½ g(a).

For the prefactor, insert W:

W√(2m*Eb)/ħ = (2Eb/(qħ)) √(ε m*/N) = Eb/E00 = λ.

The exponent is therefore λ g(a), and

T(E) = exp(−λ g(a)).

As a → 0 the product a ln(2/√a) vanishes and g → 1, which gives T(0) = exp(−Eb/E00). At a = 1, g = 0 and T = 1. In between, differentiating the integral with respect to a gives

g′(a) = −ln((1+r)/√a) < 0,

so T rises with E.

ROUTE 2: solving the wave equation, then taking a limit

This route does not use σ′ = κ or the integral of κ. It solves the Schrödinger equation in the parabola and lets λ → ∞ at fixed E and Eb, which means N → 0. The sign ~ says that the ratio of two quantities tends to one in this limit.

Step 1. The barrier is half an oscillator well.

With s = W − x, V = ½m*ω²s², where ω = q√(N/(ε m*)). Hence

ħω = 2 E00.

So E00 is half the quantum of an oscillator whose potential has the curvature of the depletion barrier. Put ζ = s√(2m*ω/ħ). The equation becomes

d²ψ/dζ² = (ζ²/4 − ν − ½)ψ,  ν + ½ = E/(ħω) = aλ/2.

The surface x = 0 lies at ζ₀, where ζ₀² = 4Eb/(ħω) = 2λ.

Step 2. The decaying solution as an integral.

For ζ > 0 take

D(ζ) = exp(−ζ²/4) H(ζ),  H(ζ) = (2π)^(−1/2) ∫ (ζ+iy)^ν exp(−y²/2) dy,

with y running over the real line. To check it, write one factor of (ζ+iy)^ν as ζ + iy and integrate the term with iy by parts. This gives νH = ζH′ − H″, which is the equation for ψ = exp(−ζ²/4)H. For large ζ, D behaves as ζ^ν exp(−ζ²/4), so D is the solution that decays towards the metal.

Step 3. Its amplitude in the bulk.

Let ζ → 0 in the integral and write M_ν = 2^(ν/2) Γ((ν+1)/2)/√π for the Gaussian mean of |y|^ν. Then

D = M_ν cos(πν/2) and dD/dζ = ν M_{ν−1} sin(πν/2) at ζ = 0.

In the flat bulk D continues as a standing wave of amplitude A, with

A² = D² + (dD/dζ)²/(ν+½), taken at ζ = 0.

Stirling's formula gives M_ν² ~ 2(ν/e)^ν and ν²M_{ν−1}² ~ 2ν(ν/e)^ν. The squares of sine and cosine add to one, so A² ~ 2(ν/e)^ν.

Step 4. Its value at the surface.

With w = ζ₀ + iy the integrand of H is exp(h), where h = ν ln w + (w−ζ₀)²/2. The condition h′ = 0 reads w² − ζ₀w + ν = 0. Its roots w₊ > w₋ satisfy w₊ + w₋ = ζ₀ and w₊w₋ = ν. The integrand has no singularity for Re w > 0, so the path may be moved to the vertical line through w₊. On that line its modulus peaks at w₊, because w₊² > ν. Laplace's method with h″ = 1 − ν/w₊² gives

D(ζ₀)² ~ exp(−ζ₀²/2) w₊^(2ν) exp(w₋²)/(1 − ν/w₊²).

Now set b = 4ν/ζ₀² and ρ = √(1−b), so that w± = ζ₀(1±ρ)/2. Dividing by A² leaves the exponent

−ζ₀²/2 + w₋² + ν + ν ln(w₊²/ν).

Here w₋² = ζ₀²(2−2ρ−b)/4 and ν = bζ₀²/4, so the first three terms add up to −ρζ₀²/2. The logarithm contributes (bζ₀²/2) ln((1+ρ)/√b). With ζ₀²/2 = λ the exponent is −λ g(b).

The definition of ν gives b = a − 1/λ. Using g′ from Route 1, λ g(b) − λ g(a) → ln((1+r)/√a). The remaining factor is 1/[2(1−ν/w₊²)] → (1+r)/(4r). Together,

D(ζ₀)²/A² ~ (√a/(4r)) exp(−λ g(a)) = (k/(4κ₀)) exp(−λ g(a)),

where k = √(2m*E)/ħ is the bulk wavenumber and κ₀ = √(2m*(Eb−E))/ħ is κ at the surface.

Step 5. From the wavefunction to the flux.

Model the metal as a region of constant potential with the same mass m* and wavenumber k_m, so that ψ and ψ′ are continuous at x = 0. Primes now mean d/dx. In the bulk let D = A cos θ with θ = kx + constant, and let G be the real solution that equals A sin θ there. The Wronskian DG′ − GD′ = kA² is the same at every x > 0.

Expand the scattering state in D and G, match it at x = 0 to the transmitted wave t exp(−ik_m x), and set the incoming coefficient of exp(−iθ) to one in modulus. This gives

1 = (|t|/(2kA)) |G′ + k_m D + i(k_m G − D′)|,

and with T = (k_m/k)|t|²

T = 4kk_mA² / [G′² + D′² + k_m²(G² + D²) + 2kk_mA²],

everything taken at x = 0.

To find G(0), use (G/D)′ = kA²/D² and integrate from 0 to x_t. The point w₊ is stationary, so the exponent of D can be differentiated at fixed w₊, which gives D′/D ~ κ₀ at the surface. The integral of 1/D² is then dominated by its lower end and tends to 1/(2κ₀D(0)²).

The term G(x_t)/D(x_t) is not exponentially large. First, G′² + (2m*/ħ²)(E−V)G² falls on the way from W to x_t, so |G(x_t)| ≤ A(1+kW). Second, D grows from the surface to x_t, and the exponent of D²/A² found in Step 4 goes to zero as the turning point is approached. Hence

G(0) ~ −kA²/(2κ₀D(0)),  G′(0) ~ kA²/(2D(0)).

These two terms dominate the denominator of T, so

T ~ [16κ₀²k_m/(k(κ₀²+k_m²))] D(0)²/A².

Inserting Step 4,

T ~ P exp(−λ g(a)),  P = 4κ₀k_m/(κ₀²+k_m²).

At fixed E and Eb the prefactor P does not depend on N. Therefore −(E00/Eb) ln T → g(a), which is the exponent of Route 1. Setting P to one, as the convention there does, gives the formula in the question.

NUMBERS FOR THE CONTACT

In practical units

E00 = 1.86 × 10⁻¹¹ eV × √( N[cm⁻³]/(ε_r m_r) ).

For GaN I take the static dielectric constant along c, ε_r = 10.4 at 300 K (compiled value, Ioffe Institute), with the contact normal along c. The mass m_r = 0.2 and the band bending Eb = 0.8 eV are assumed parameters, so the results below belong to this model contact. The metal enters the exponent through Eb.

W = 30.3 nm
E00 = 12.9 meV
λ = Eb/E00 = 62.1

E = 0:  g = 1,  T = 1.03 × 10⁻²⁷
E = Eb/4:  g = 0.537,  T = 3.26 × 10⁻¹⁵
E = Eb/2:  g = 0.266,  T = 6.45 × 10⁻⁸
E = 3Eb/4:  g = 0.0880,  T = 0.00421

The flux formula of Step 5 can also be evaluated without the limit. At E = Eb/2 we have κ₀ = k. With an assumed metal wavenumber k_m = 2k, the prefactor is P = 1.60. The full solution for the half-parabola gives T = 1.03 × 10⁻⁷, and P exp(−λg) gives 1.03 × 10⁻⁷. The two agree within 5 per cent.

WHAT EACH ROUTE ASSUMES

Both routes assume:
- uniform, fully ionised donors and a sharp depletion edge;
- no image-force term in V;
- one-dimensional motion with a single constant mass m*;
- 0 < E < Eb.

Route 1 assumes in addition:
- |κ′| ≪ κ². For this barrier the condition reads u/(u²−a)^(3/2) ≪ λ. At the surface it becomes (1−a)^(−3/2) ≪ λ. At the turning point u = √a it fails, and the route simply ends its integral there.
- A prefactor of one, by convention.

Route 2 assumes in addition:
- A metal of constant potential with the same mass m*. This fixes P and leaves the exponent unchanged.
- The limit Eb/E00 → ∞ at fixed a between 0 and 1. The value T(0) = exp(−Eb/E00) then follows by letting a → 0 in the exponential formula.

In Route 2, D solves the wave equation on both sides of the turning point, and the limit λ → ∞ at fixed a ensures the slope condition (1−a)^(−3/2) ≪ λ at the surface. In this limit, what the WKB integral leaves out is the factor P. The function g(a) and the energy E00 come out of both routes.